# Reflectivity, reststrahlen band and reflectivity minimum of SiC: test program

```python
"""Normal-incidence infrared reflectivity of a polar crystal with one mode.

Result under test: with
    eps(nu) = eps_inf (LO^2 - nu^2 - i g nu) / (TO^2 - nu^2 - i g nu),
    R = |(1 - n)/(1 + n)|^2,  n = sqrt(eps),
the undamped crystal (g = 0) reflects totally between TO and LO, and
R vanishes at nu_min = sqrt((eps_inf LO^2 - TO^2)/(eps_inf - 1)).
Symbols: eps_inf electronic permittivity; TO, LO transverse and longitudinal
mode wavenumbers; g damping; nu wavenumber (all wavenumbers in cm^-1).
Fields vary as exp(-i omega t), so Im eps >= 0 and Im n >= 0.
"""
import numpy as np
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize_scalar

EPS_INF, TO, LO = 6.5, 797.0, 973.0
GAMMA = 5.0  # round model damping, cm^-1


def permittivity(nu, g=0.0, eps_inf=EPS_INF, to=TO, lo=LO):
    return eps_inf * (lo**2 - nu**2 - 1j*g*nu) / (to**2 - nu**2 - 1j*g*nu)


def refractive_index(eps):
    # abs removes the sign of a zero imaginary part; the medium is passive
    return np.sqrt(np.real(eps) + 1j*np.abs(np.imag(eps)))


def reflectivity_from_eps(eps):
    n = refractive_index(eps)
    return np.abs((1 - n) / (1 + n))**2


def reflectivity(nu, g=0.0):
    return reflectivity_from_eps(permittivity(nu, g))


# ---- Test: microscopic two-ion model, arbitrary units, vacuum permittivity 1
m1, m2, spring, charge, volume, ion_eps_inf = 1.7, 0.9, 2.3, 1.1, 1.9, 3.1
mu = m1*m2/(m1 + m2)
masses = np.diag([m1, m2])
pair = np.array([[1.0, -1.0], [-1.0, 1.0]])
root_mass = np.sqrt(np.outer([m1, m2], [m1, m2]))


def mode_frequency(k):
    return np.sqrt(np.linalg.eigvalsh(k*pair/root_mass)[-1])


ion_to = mode_frequency(spring)
# Zero displacement field D adds a depolarizing force to the spring
ion_lo = mode_frequency(spring + charge**2/(volume*ion_eps_inf))


def driven_permittivity(w, g):
    matrix = spring*pair - w**2*masses - 1j*w*mu*g*pair
    u = np.linalg.solve(matrix, charge*np.array([1.0, -1.0]))
    return ion_eps_inf + charge*(u[0] - u[1])/volume


for w in (0.01, 1.2, 1.95, 2.02, 2.1, 4.0):
    for g in (0.0, 0.07):
        direct = driven_permittivity(w, g)
        formula = permittivity(w, g, ion_eps_inf, ion_to, ion_lo)
        assert abs(direct - formula) < 1e-8*(1 + abs(direct))
strength = ion_eps_inf*(ion_lo**2 - ion_to**2)
assert abs(strength - charge**2/(mu*volume)) < 1e-10

# Edges of total reflection from the driven response against eigenfrequencies
scan = np.linspace(1.8, 2.3, 2001)
scan_r = np.array([reflectivity_from_eps(driven_permittivity(w, 0.0))
                   for w in scan])
total = scan[scan_r > 1 - 1e-9]
step = scan[1] - scan[0]
assert abs(total[0] - ion_to) <= 1.01*step
assert abs(total[-1] - ion_lo) <= 1.01*step
assert len(total) == round((total[-1] - total[0])/step) + 1


# ---- Test: integrate Maxwell's wave equation from deep inside to the surface
def surface_log_derivative(eps):
    """E'/E at the surface; length unit is 1/(vacuum wavenumber k)."""
    depth = 16/refractive_index(eps).imag
    solution = solve_ivp(lambda z, y: [y[1], -eps*y[0]], (depth, 0.0),
                         np.array([0.0, 1.0], dtype=complex),
                         method="DOP853", rtol=1e-10, atol=1e-12)
    assert solution.success
    return solution.y[1, -1]/solution.y[0, -1]


for nu in (700.0, 900.0, 1002.0, 1050.0):
    q = surface_log_derivative(permittivity(nu, 20.0))
    r_maxwell = abs((1j - q)/(1j + q))**2
    assert abs(r_maxwell - reflectivity(nu, 20.0)) < 1e-6

NU_IN = 900.0
eps_in = permittivity(NU_IN).real
kappa_in = np.sqrt(-eps_in)
assert abs(surface_log_derivative(complex(eps_in)) + kappa_in) < 1e-6
decay_um = 1e4/(2*np.pi*NU_IN*kappa_in)

# ---- Test: position of the zero and overall shape without damping
nu_min = np.sqrt((EPS_INF*LO**2 - TO**2)/(EPS_INF - 1))
found = minimize_scalar(reflectivity, bounds=(LO, 1200.0), method="bounded",
                        options={"xatol": 1e-8})
assert abs(found.x - nu_min) < 1e-3 and found.fun < 1e-9
eps_static = permittivity(0.0).real
r_static = reflectivity(0.0)
r_high = reflectivity_from_eps(EPS_INF)
below = reflectivity(np.linspace(1.0, TO - 0.01, 4000))
falling = reflectivity(np.linspace(LO + 1e-4, nu_min, 4000))
rising = reflectivity(np.linspace(nu_min, 20000.0, 4000))
assert np.all(np.diff(below) > 0) and below[0] > r_static - 1e-9
assert np.all(np.diff(falling) < 0)
assert np.all(np.diff(rising) > 0) and rising[-1] < r_high
assert abs(rising[-1] - r_high) < 2e-3

half_low = brentq(lambda x: reflectivity(x) - 0.5, 1.0, TO - 1e-6)
half_high = brentq(lambda x: reflectivity(x) - 0.5, LO + 1e-9, nu_min)


# ---- Test: weak-damping estimate of the minimum
def damped_minimum(g):
    res = minimize_scalar(lambda x: reflectivity(x, g), bounds=(LO, 1100.0),
                          method="bounded", options={"xatol": 1e-7})
    return res.x, res.fun


mode_strength = EPS_INF*(LO**2 - TO**2)
eps2_est = (EPS_INF - 1)**2*GAMMA*nu_min/mode_strength
r_min_est = eps2_est**2/16
nu_damped, r_damped = damped_minimum(GAMMA)
nu_half_g, r_half_g = damped_minimum(GAMMA/2)
assert abs(permittivity(nu_min, GAMMA).imag/eps2_est - 1) < 0.01
assert abs(r_damped/r_min_est - 1) < 0.03
assert abs(r_damped/r_half_g - 4) < 0.1
assert abs(nu_damped - nu_min) < 0.5
peak = minimize_scalar(lambda x: -reflectivity(x, GAMMA), bounds=(TO, LO),
                       method="bounded", options={"xatol": 1e-6})
assert 0.9 < -peak.fun < 1

# ---- Worked example
print(f"eps_inf (given) = {EPS_INF:.1f}")
print(f"TO (given) = {TO:.0f} cm^-1")
print(f"LO (given) = {LO:.0f} cm^-1")
print(f"mode strength eps_inf(LO^2-TO^2) = {mode_strength:.0f} cm^-2")
print(f"static permittivity = {eps_static:.3f}")
print(f"band width LO-TO = {LO - TO:.0f} cm^-1")
print(f"nu_min squared = {nu_min**2:.0f} cm^-2")
print(f"nu_min = {nu_min:.2f} cm^-1")
print(f"nu_min - LO = {nu_min - LO:.2f} cm^-1")
print(f"wavelength at TO = {1e4/TO:.2f} micrometre")
print(f"wavelength at LO = {1e4/LO:.2f} micrometre")
print(f"wavelength at nu_min = {1e4/nu_min:.2f} micrometre")
print(f"R at zero frequency, undamped = {r_static:.4f}")
print(f"R far above the band, undamped = {r_high:.4f}")
print(f"R = 1/2 below TO at {half_low:.2f} cm^-1")
print(f"R = 1/2 above LO at {half_high:.2f} cm^-1")
print(f"distance of these points from TO = {TO - half_low:.2f} cm^-1,"
      f" from LO = {half_high - LO:.2f} cm^-1")
print(f"at {NU_IN:.0f} cm^-1: eps = {eps_in:.3f}, kappa = {kappa_in:.3f}")
print(f"field decay length there = {decay_um:.3f} micrometre")
print(f"model damping gamma = {GAMMA:.1f} cm^-1")
print(f"damped: highest R in band = {-peak.fun:.4f} at {peak.x:.1f} cm^-1")
print(f"damped: estimated Im eps at nu_min = {eps2_est:.4f}")
print(f"damped: estimated R_min = {r_min_est:.3e}")
print(f"damped: numerical R_min = {r_damped:.3e} at {nu_damped:.2f} cm^-1")
print(f"gamma/2: numerical R_min = {r_half_g:.3e} at {nu_half_g:.2f} cm^-1")
print("nu (cm^-1) | eps undamped | R undamped | R damped")
for nu in (400.0, 700.0, 780.0, 850.0, 900.0, 950.0, LO, 980.0, 990.0,
           nu_min, 1050.0, 1200.0, 2000.0):
    print(f"{nu:8.2f} | {permittivity(nu).real:9.3f} | "
          f"{reflectivity(nu):.4f} | {reflectivity(nu, GAMMA):.4f}")
print("tests ok")
```

It prints:

```
eps_inf (given) = 6.5
TO (given) = 797 cm^-1
LO (given) = 973 cm^-1
mode strength eps_inf(LO^2-TO^2) = 2024880 cm^-2
static permittivity = 9.688
band width LO-TO = 176 cm^-1
nu_min squared = 1003369 cm^-2
nu_min = 1001.68 cm^-1
nu_min - LO = 28.68 cm^-1
wavelength at TO = 12.55 micrometre
wavelength at LO = 10.28 micrometre
wavelength at nu_min = 9.98 micrometre
R at zero frequency, undamped = 0.2639
R far above the band, undamped = 0.1906
R = 1/2 below TO at 749.33 cm^-1
R = 1/2 above LO at 973.73 cm^-1
distance of these points from TO = 47.67 cm^-1, from LO = 0.73 cm^-1
at 900 cm^-1: eps = -5.085, kappa = 2.255
field decay length there = 0.784 micrometre
model damping gamma = 5.0 cm^-1
damped: highest R in band = 0.9693 at 845.2 cm^-1
damped: estimated Im eps at nu_min = 0.0748
damped: estimated R_min = 3.499e-04
damped: numerical R_min = 3.479e-04 at 1001.80 cm^-1
gamma/2: numerical R_min = 8.735e-05 at 1001.71 cm^-1
nu (cm^-1) | eps undamped | R undamped | R damped
  400.00 |    10.761 | 0.2838 | 0.2838
  700.00 |    20.445 | 0.4068 | 0.4067
  780.00 |    82.030 | 0.6418 | 0.6410
  850.00 |   -16.697 | 1.0000 | 0.9693
  900.00 |    -5.085 | 1.0000 | 0.9575
  950.00 |    -1.076 | 1.0000 | 0.8827
  973.00 |    -0.000 | 1.0000 | 0.4162
  980.00 |     0.273 | 0.0982 | 0.0966
  990.00 |     0.629 | 0.0133 | 0.0138
 1001.68 |     1.000 | 0.0000 | 0.0003
 1050.00 |     2.167 | 0.0365 | 0.0365
 1200.00 |     3.984 | 0.1105 | 0.1105
 2000.00 |     5.898 | 0.1736 | 0.1736
tests ok
```
